# Heats of transport: energy flux, reduced heat flux and the enthalpy shift: a program that tests the result

```python
# Result under test: the heat of transport defined with the total energy flux,
# Q_u, exceeds the one defined with the reduced heat flux, Q_red, by the partial
# enthalpy h of the migrating atom: Q_u = Q_red + h (lattice frame, one mobile
# interstitial). With T times the entropy flux: Q_s = Q_red + T*s.
# If two species obey J1 + J2 = 0, the shift is h1 - h2.
# Symbols: T temperature (K), c site fraction, mu chemical potential (eV),
# h, s partial enthalpy (eV) and entropy (eV/K) per atom, J atom flux.
import numpy as np
from scipy.constants import k as k_joule, e as e_charge
from scipy.integrate import quad, solve_ivp

kB = k_joule / e_charge  # eV/K


# ---------- microscopic hopping model: planes with their own heat baths ------
site_energy = 0.50                    # eV, energy of the lower level
level = np.array([0.0, 0.10])         # eV, internal levels of the atom
degeneracy = np.array([1.0, 3.0])
barrier = np.array([0.60, 0.45])      # eV, hop barrier from each level
share = 0.6                           # part of barrier energy lent by origin
relax = 0.1                           # internal relaxation / hop attempt rate
T_model = 1000.0
planes = 41


def hop_rate(n, T_from, T_to):
    return np.exp(-barrier[n] / kB * (share / T_from + (1 - share) / T_to))


def generator(temps):
    size = 2 * len(temps)
    rates = np.zeros((size, size))    # rates[to, from]
    for i, T in enumerate(temps):
        rates[2*i + 1, 2*i] = (relax * degeneracy[1] / degeneracy[0]
                               * np.exp(-(level[1] - level[0]) / (kB * T)))
        rates[2*i, 2*i + 1] = relax
        if i + 1 < len(temps):
            for n in range(2):
                a, b = 2*i + n, 2*(i + 1) + n
                rates[b, a] = hop_rate(n, T, temps[i + 1])
                rates[a, b] = hop_rate(n, temps[i + 1], T)
    return rates - np.diag(rates.sum(axis=0))


# Closed chain in a temperature gradient: Q_red from the steady profile.
step_T = 0.01
temps = T_model + step_T * (np.arange(planes) - planes // 2)
A = generator(temps)
A[-1, :] = 1.0
rhs = np.zeros(2 * planes)
rhs[-1] = planes
occupation = np.linalg.solve(A, rhs).reshape(planes, 2).sum(axis=1)
mid = planes // 2
Q_soret = (-kB * T_model**2 * np.log(occupation[mid + 5] / occupation[mid - 5])
           / (10 * step_T))

# Isothermal chain with a concentration gradient: count energy per atom moved.
A = generator(np.full(planes, T_model))
boltz = degeneracy * np.exp(-level / (kB * T_model))
boltz /= boltz.sum()
rhs = np.zeros(2 * planes)
for plane, amount in ((0, 1.1), (planes - 1, 0.9)):
    for n in range(2):
        row = 2 * plane + n
        A[row, :] = 0.0
        A[row, row] = 1.0
        rhs[row] = amount * boltz[n]
pop = np.linalg.solve(A, rhs).reshape(planes, 2)
hops = np.array([hop_rate(n, T_model, T_model) for n in range(2)])
net = (pop[mid] - pop[mid + 1]) * hops
# Energy leaving the origin side: atom energy + heat lent - heat returned.
energy_per_hop = (site_energy + level + share * barrier
                  - (1 - share) * barrier)
Q_counted = (net * energy_per_hop).sum() / net.sum()


def mu_over_T_model(T):               # at fixed occupation
    z = (degeneracy * np.exp(-level / (kB * T))).sum()
    return site_energy / T - kB * np.log(z)


dT = 0.5
h_model = ((mu_over_T_model(T_model + dT) - mu_over_T_model(T_model - dT))
           / (1 / (T_model + dT) - 1 / (T_model - dT)))
assert abs(Q_soret) > 0.05
assert abs(Q_counted - Q_soret - h_model) < 2e-4
assert abs(h_model - site_energy) > 0.02   # h is not just the site energy

# ---------- worked example: dilute carbon in a nickel foil -------------------
T_cold, T_hot = 1100.0, 1200.0
T0 = 0.5 * (T_cold + T_hot)
thickness = 0.1                       # cm
h0 = 0.5                              # eV, rough, relative to graphite at T0
heat_cap = 3 * kB                     # eV/K per dissolved atom, classical
Q_red = -0.2                          # eV, chosen trial value
c0 = 1.0e-3
D = 0.1 * np.exp(-1.5 / (kB * T0))    # cm^2/s, rough parameters
lattice_nm = 0.352                    # rough lattice parameter of nickel
site_density = 4 / (lattice_nm * 1e-7)**3   # octahedral sites per cm^3
free_atom_shift = -7.0                # eV, rough: zero moved to free atoms


def standard_mu(T, shift=0.0):
    return h0 + shift + heat_cap * (T - T0) - heat_cap * T * np.log(T / T0)


def chem_pot(T, c, shift=0.0):
    return standard_mu(T, shift) + kB * T * np.log(c / (1 - c))


def enthalpy(T, shift=0.0):
    return h0 + shift + heat_cap * (T - T0)


def entropy(T, c):
    return heat_cap * np.log(T / T0) - kB * np.log(c / (1 - c))


# Gibbs-Helmholtz and the entropy, from finite differences of mu.
gh = ((chem_pot(T0 + dT, c0) / (T0 + dT) - chem_pot(T0 - dT, c0) / (T0 - dT))
      / (1 / (T0 + dT) - 1 / (T0 - dT)))
s_fd = -(chem_pot(T0 + dT, c0) - chem_pot(T0 - dT, c0)) / (2 * dT)
assert abs(gh - enthalpy(T0)) < 1e-6
assert abs(s_fd - entropy(T0, c0)) < 1e-9

Q_u = Q_red + enthalpy(T0)
Q_s = Q_red + T0 * entropy(T0, c0)
Q_u_atom = Q_red + enthalpy(T0, free_atom_shift)
mu0 = chem_pot(T0, c0)
assert abs((Q_u - mu0) - Q_s) < 1e-12

# The same atom flux from three pairs of force and heat of transport.
grad_T = (T_hot - T_cold) / thickness


def three_fluxes(grad_c):
    L = D * site_density * c0 * (1 - c0) / kB
    dx = 1e-5
    Tp, Tm = T0 + grad_T * dx, T0 - grad_T * dx
    cp, cm = c0 + grad_c * dx, c0 - grad_c * dx
    grad_mu_T = (chem_pot(T0, cp) - chem_pot(T0, cm)) / (2 * dx)
    grad_mu = (chem_pot(Tp, cp) - chem_pot(Tm, cm)) / (2 * dx)
    grad_mu_over_T = (chem_pot(Tp, cp) / Tp - chem_pot(Tm, cm) / Tm) / (2 * dx)
    grad_inv_T = (1 / Tp - 1 / Tm) / (2 * dx)
    return np.array([
        -L * (grad_mu_T / T0 + Q_red * grad_T / T0**2),
        -L * (grad_mu_over_T - Q_u * grad_inv_T),
        -L * (grad_mu / T0 + Q_s * grad_T / T0**2)])


flux_uniform = three_fluxes(0.0)
flux_mixed = three_fluxes(3.0e-3)
for trio in (flux_uniform, flux_mixed):
    assert np.ptp(trio) < 1e-5 * abs(trio[0])
flux_false = -D * site_density * c0 * (1 - c0) * Q_u * grad_T / (kB * T0**2)


# Steady state with no atom flux, cold face held at c0.
def hot_fraction(Q):
    odds = c0 / (1 - c0) * np.exp(Q / kB * (1 / T_hot - 1 / T_cold))
    return odds / (1 + odds)


def hot_fraction_energy(shift):
    change = quad(lambda b: Q_red + enthalpy(1 / b, shift),
                  1 / T_cold, 1 / T_hot, epsabs=1e-14)[0]
    y = chem_pot(T_cold, c0, shift) / T_cold + change
    log_odds = (y - standard_mu(T_hot, shift) / T_hot) / kB
    return 1 / (1 + np.exp(-log_odds))


def slope_mu(T, mu):
    log_odds = (mu - standard_mu(T)) / (kB * T)
    s = heat_cap * np.log(T / T0) - kB * log_odds
    return -(Q_red + T * s) / T


sol = solve_ivp(slope_mu, (T_cold, T_hot), [chem_pot(T_cold, c0)],
                rtol=1e-10, atol=1e-12)
c_entropy = 1 / (1 + np.exp(-(sol.y[0, -1] - standard_mu(T_hot))
                            / (kB * T_hot)))
c_reduced = hot_fraction(Q_red)
c_energy = hot_fraction_energy(0.0)
c_energy_atom = hot_fraction_energy(free_atom_shift)
c_false = hot_fraction(Q_u)
for value in (c_energy, c_energy_atom, c_entropy):
    assert abs(value / c_reduced - 1) < 1e-6
assert c_reduced > c0 > c_false       # misuse reverses the enrichment

# ---------- binary with J1 + J2 = 0: the shift is h1 - h2 --------------------
omega, H1, H2, C1, C2 = 0.2, 0.3, -0.1, 3.0 * kB, 3.5 * kB
x0, T_bin = 0.3, 1000.0


def pure(T, H, C):
    return H + C * (T - T_bin) - C * T * np.log(T / T_bin)


def mu_difference(T, x):
    mu1 = pure(T, H1, C1) + omega * (1 - x)**2 + kB * T * np.log(x)
    mu2 = pure(T, H2, C2) + omega * x**2 + kB * T * np.log(1 - x)
    return mu1 - mu2


h1 = H1 + omega * (1 - x0)**2
h2 = H2 + omega * x0**2
J1, Ju, gT, gx, d = 0.7, 0.4, 50.0, 0.02, 1e-3
Tp, Tm, xp, xm = T_bin + gT*d, T_bin - gT*d, x0 + gx*d, x0 - gx*d
g_inv = (1 / Tp - 1 / Tm) / (2 * d)
sigma_energy = Ju * g_inv - J1 * (mu_difference(Tp, xp) / Tp
                                  - mu_difference(Tm, xm) / Tm) / (2 * d)
g_iso = (mu_difference(T_bin, xp) - mu_difference(T_bin, xm)) / (2 * d)
sigma_right = (Ju - (h1 - h2) * J1) * g_inv - J1 * g_iso / T_bin
sigma_wrong = (Ju - h1 * J1) * g_inv - J1 * g_iso / T_bin
assert abs(sigma_right - sigma_energy) < 1e-5 * abs(sigma_energy)
assert abs(sigma_wrong - sigma_energy) > 1e-2 * abs(sigma_energy)

# ---------- sizes of side effects and scales (rough material values) ---------------
solubility_cold = np.exp(-h0 / (kB * T_cold))
h_change = heat_cap * (T_hot - T_cold)
seebeck = 30e-6                       # V/K, rough magnitude
thermoelectric = seebeck * T0         # eV per unit effective charge
pair_effect = 12 * c0 * 0.1 / (kB * T0)     # 12 neighbours, 0.1 eV each
young, expansion, poisson = 150e9, 16e-6, 0.3
extra_volume = 1e-29                  # m^3 per carbon atom
stress = young * expansion * (T_hot - T_cold) / (1 - poisson)
stress_energy = 2 / 3 * stress * extra_volume / e_charge
thermal_drive = abs(Q_red) * (T_hot - T_cold) / T0
settling_hours = thickness**2 / (np.pi**2 * D) / 3600
assert c_reduced < solubility_cold

print("HOPPING MODEL (round parameters)")
print(f"temperature: {T_model:.0f} K; planes: {planes}")
print(f"site energy: {site_energy:.2f} eV; levels: {level} eV")
print(f"degeneracies: {degeneracy}; barriers: {barrier} eV")
print(f"share of barrier energy lent by origin: {share:.1f}")
print(f"energy carried per atom, counted: {Q_counted:.5f} eV")
print(f"reduced heat of transport, steady profile: {Q_soret:.5f} eV")
print(f"difference of these two: {Q_counted - Q_soret:.5f} eV")
print(f"partial enthalpy from mu/T: {h_model:.5f} eV")
print("CARBON IN NICKEL (rough inputs, chosen Q_red)")
print(f"faces: {T_cold:.0f} K and {T_hot:.0f} K; mean {T0:.0f} K")
print(f"thickness: {thickness*10:.1f} mm; gradient: {grad_T:.0f} K/cm")
print(f"kT at mean temperature: {kB*T0:.5f} eV")
print(f"carbon site fraction c0: {c0:.1e}")
print(f"partial enthalpy h, zero = graphite: {enthalpy(T0):.3f} eV")
print(f"T*s: {T0*entropy(T0, c0):.4f} eV; mu: {mu0:.4f} eV")
print(f"Q_red (reduced heat flux): {Q_red:.3f} eV")
print(f"Q_u (energy flux, zero = graphite): {Q_u:.3f} eV")
print(f"Q_u (energy flux, zero = free atoms, rough): {Q_u_atom:.1f} eV")
print(f"Q_s (T times entropy flux): {Q_s:.4f} eV")
print(f"Q_red = {Q_red*e_charge*6.02214076e23/1e3:.1f} kJ/mol; "
      f"Q_u = {Q_u*e_charge*6.02214076e23/1e3:.1f} kJ/mol")
print(f"diffusion coefficient: {D:.3e} cm2/s")
print(f"site density: {site_density:.3e} cm^-3")
for name, value in zip(("Q_red", "Q_u", "Q_s"), flux_uniform):
    print(f"initial flux, uniform c, via {name}: {value:.5e} cm^-2 s^-1")
print(f"false initial flux, Q_u in reduced law: {flux_false:.4e} cm^-2 s^-1")
print(f"steady c_hot/c_cold via Q_red: {c_reduced/c0:.5f}")
print(f"steady c_hot/c_cold via Q_u, graphite zero: {c_energy/c0:.5f}")
print(f"steady c_hot/c_cold via Q_u, atom zero: {c_energy_atom/c0:.5f}")
print(f"steady c_hot/c_cold via Q_s: {c_entropy/c0:.5f}")
print(f"false ratio, Q_u in reduced law: {c_false/c0:.5f}")
print("BINARY WITH J1 + J2 = 0 (round parameters; arbitrary fluxes, any sign)")
print(f"x1: {x0:.1f}; T: {T_bin:.0f} K; h1: {h1:.3f} eV; h2: {h2:.3f} eV")
print(f"shift h1 - h2: {h1-h2:.3f} eV")
print(f"entropy production, energy form: {sigma_energy:.5e} (model units)")
print(f"entropy production, shift h1-h2: {sigma_right:.5e} (model units)")
print(f"entropy production, shift h1 only: {sigma_wrong:.5e} (model units)")
print("SIDE EFFECTS AND SCALES (rough)")
print(f"site blocking, relative: {c0:.1e}")
print(f"carbon-carbon interaction, relative: {pair_effect:.3f}")
print(f"solubility at cold face, site fraction: {solubility_cold:.2e}")
print(f"change of h across foil: {h_change:.4f} eV")
print(f"thermoelectric part of Q_red per unit charge: {thermoelectric:.4f} eV")
print(f"elastic stress difference if clamped: {stress/1e6:.0f} MPa")
print(f"its energy per carbon atom: {stress_energy:.4f} eV")
print(f"thermal drive |Q_red|*dT/T: {thermal_drive:.4f} eV")
print(f"time constant of settling, L^2/(pi^2 D): {settling_hours:.1f} h")
print("checks complete")
```

It prints:

```
HOPPING MODEL (round parameters)
temperature: 1000 K; planes: 41
site energy: 0.50 eV; levels: [0.  0.1] eV
degeneracies: [1. 3.]; barriers: [0.6  0.45] eV
share of barrier energy lent by origin: 0.6
energy carried per atom, counted: 0.67899 eV
reduced heat of transport, steady profile: 0.13054 eV
difference of these two: 0.54845 eV
partial enthalpy from mu/T: 0.54845 eV
CARBON IN NICKEL (rough inputs, chosen Q_red)
faces: 1100 K and 1200 K; mean 1150 K
thickness: 1.0 mm; gradient: 1000 K/cm
kT at mean temperature: 0.09910 eV
carbon site fraction c0: 1.0e-03
partial enthalpy h, zero = graphite: 0.500 eV
T*s: 0.6845 eV; mu: -0.1845 eV
Q_red (reduced heat flux): -0.200 eV
Q_u (energy flux, zero = graphite): 0.300 eV
Q_u (energy flux, zero = free atoms, rough): -6.7 eV
Q_s (T times entropy flux): 0.4845 eV
Q_red = -19.3 kJ/mol; Q_u = 28.9 kJ/mol
diffusion coefficient: 2.669e-08 cm2/s
site density: 9.171e+22 cm^-3
initial flux, uniform c, via Q_red: 4.29176e+12 cm^-2 s^-1
initial flux, uniform c, via Q_u: 4.29176e+12 cm^-2 s^-1
initial flux, uniform c, via Q_s: 4.29176e+12 cm^-2 s^-1
false initial flux, Q_u in reduced law: -6.4376e+12 cm^-2 s^-1
steady c_hot/c_cold via Q_red: 1.19200
steady c_hot/c_cold via Q_u, graphite zero: 1.19200
steady c_hot/c_cold via Q_u, atom zero: 1.19200
steady c_hot/c_cold via Q_s: 1.19200
false ratio, Q_u in reduced law: 0.76835
BINARY WITH J1 + J2 = 0 (round parameters; arbitrary fluxes, any sign)
x1: 0.3; T: 1000 K; h1: 0.398 eV; h2: -0.082 eV
shift h1 - h2: 0.480 eV
entropy production, energy form: -3.34489e-06 (model units)
entropy production, shift h1-h2: -3.34489e-06 (model units)
entropy production, shift h1 only: -6.21489e-06 (model units)
SIDE EFFECTS AND SCALES (rough)
site blocking, relative: 1.0e-03
carbon-carbon interaction, relative: 0.012
solubility at cold face, site fraction: 5.12e-03
change of h across foil: 0.0259 eV
thermoelectric part of Q_red per unit charge: 0.0345 eV
elastic stress difference if clamped: 343 MPa
its energy per carbon atom: 0.0143 eV
thermal drive |Q_red|*dT/T: 0.0174 eV
time constant of settling, L^2/(pi^2 D): 10.5 h
checks complete
```
